# Exact exchange, potential steps and the polarization of hydrogen chains: verification in Python

```python
"""Why exact exchange limits the polarization of hydrogen chains.

Result under test: for the exchange-only optimized effective potential (OEP),
    chi_s dv_x = chi_s[dK] + n2[dv_s, M],     M = K - v_x.
chi_s: orbital density response; K: nonlocal exchange operator; dK: its change
in the field; dv_s: total local potential change; n2: mixed second derivative
of the density. The M term gives a field-counteracting staircase, while dK
reinforces the field. Atomic units; the field adds +F*x to the electron energy.
The model is a line of two-electron units with soft-Coulomb interactions.
Three-dimensional hydrogen chains are treated separately with pyscf.
"""
from types import SimpleNamespace
import numpy as np
from scipy.linalg import eigh
from scipy.special import iti0k0, k0
from pyscf import gto, scf, dft, cc

PERIOD, BOND, FIELD = 5.0, 2.0, 5e-4


def local_exchange(density):
    return -iti0k0(np.pi * density)[1] / np.pi


class Chain:
    def __init__(self, units, points_per_cell=15):
        self.units = units
        self.h = PERIOD / points_per_cell
        size = points_per_cell * units + 2 * round(7 / self.h)
        index = np.arange(size)
        self.x = self.h * (index - (size - 1) / 2)
        self.W = 1 / np.sqrt(np.subtract.outer(self.x, self.x)**2 + 1)
        k = np.subtract.outer(index, index)
        safe = np.where(k == 0, 1, k)
        sign = np.where(k % 2 == 0, 1.0, -1.0)
        kinetic = np.where(k == 0, np.pi**2 / 6, sign / safe**2) / self.h**2
        centres = PERIOD * (np.arange(units) - (units - 1) / 2)
        self.atoms = np.concatenate((centres - BOND/2, centres + BOND/2))
        distance = np.subtract.outer(self.x, self.atoms)
        self.core = kinetic - np.diag((1 / np.sqrt(distance**2 + 1)).sum(1))
        self.cell = np.clip(np.floor(self.x / PERIOD + units / 2),
                            0, units - 1).astype(int)
        guess = np.exp(-distance**2 / 2).sum(1)
        guess *= 2 * units / guess.sum()
        self.start = self.core + np.diag(
            self.W @ guess + local_exchange(guess / self.h))

    def density_matrix(self, H):
        C = eigh(H)[1][:, :self.units]
        return 2 * C @ C.T

    def orbital_response(self, eps, C):
        n = self.units
        occ, vir = C[:, :n], C[:, n:]
        diff = eps[:n, None] - eps[None, n:]
        prod = (occ[:, :, None] * vir[:, None, :]).reshape(len(C), -1)
        chi = 4 * (prod / diff.ravel()) @ prod.T

        def to_operator(op):
            return 4 * prod @ ((occ.T @ op @ vir) / diff).ravel()
        return chi, to_operator, occ, vir, diff

    def local_equivalent(self, chi, source, rho):
        """Local potential with the given density response, zero mean."""
        root = np.sqrt(rho)
        scaled = chi / np.outer(root, root)
        scaled -= np.outer(root, root) / rho.sum()
        return np.linalg.solve(scaled, source / root) / root

    def build(self, kind, eps, C, field, frozen):
        occ = C[:, :self.units]
        P = 2 * occ @ occ.T
        rho = np.diag(P).copy()
        H = self.core + np.diag(field * self.x + self.W @ rho)
        K = -0.5 * P * self.W
        vx = None
        if kind == "HF":
            H = H + K
        elif kind == "frozen":
            H = H + frozen
        else:
            if kind == "LDA":
                vx = local_exchange(rho / self.h)
            else:
                chi, to_operator = self.orbital_response(eps, C)[:2]
                vx = self.local_equivalent(chi, to_operator(K), rho)
            H = H + np.diag(vx)
        return H, P, vx

    def solve(self, kind, field=0.0, start=None, frozen=None):
        H = self.start if start is None else start
        hams, errors = [], []
        for _ in range(150):
            eps, C = eigh(H)
            new, P, vx = self.build(kind, eps, C, field, frozen)
            error = new @ P - P @ new
            if np.abs(error).max() < 1e-9:
                eps, C = eigh(new)
                P = self.density_matrix(new)
                return SimpleNamespace(H=new, eps=eps, C=C, P=P, vx=vx,
                                       rho=np.diag(P).copy(),
                                       K=-0.5 * P * self.W)
            hams = (hams + [new])[-8:]
            errors = (errors + [error.ravel()])[-8:]
            H = new
            if len(hams) > 1:
                A = np.array([e - errors[-1] for e in errors[:-1]]).T
                mix = np.linalg.lstsq(A, -errors[-1], rcond=None)[0]
                H = new + sum(c * (old - new)
                              for c, old in zip(mix, hams[:-1]))
        raise AssertionError(kind + " did not converge")

    def energy(self, P):
        rho = np.diag(P)
        pairs = np.subtract.outer(self.atoms, self.atoms)
        nuclear = (1/np.sqrt(pairs**2 + 1)).sum() - len(self.atoms)
        return (np.sum(P * self.core) + 0.5 * rho @ self.W @ rho
                - 0.25 * np.sum(P**2 * self.W) + 0.5 * nuclear)

    def alpha(self, state):
        return -self.x @ state.rho / FIELD

    def cell_means(self, potential, rho):
        return np.array([np.average(potential[self.cell == m],
                                    weights=rho[self.cell == m])
                         for m in range(self.units)])


def odd_part(values):
    return (values - values[::-1]) / (2 * FIELD)


def close(a, b, relative):
    return abs(a - b) <= relative * max(abs(a), abs(b))


# Local exchange potential against the pair density of the uniform gas.
u = np.arange(0, 2000, 0.01)


def gas_energy(n):
    values = np.sinc(n * u / 2)**2 / np.sqrt(u**2 + 1)
    return -0.5 * n**2 * 0.01 * (values.sum() - 0.5*(values[0] + values[-1]))


for n in (0.1, 0.4):
    slope = (gas_energy(n + 1e-3) - gas_energy(n - 1e-3)) / 2e-3
    assert abs(slope - local_exchange(n)) < 2e-5, "gas exchange"

# An isolated unit has an analytically known exchange potential.
single = Chain(1)
one = single.solve("OEP", start=single.solve("LDA").H)
flat = (one.vx + 0.5 * single.W @ one.rho)[np.abs(single.x) < 5]
assert np.ptp(flat) < 1e-6, "isolated unit"

chain = Chain(6)
x, W = chain.x, chain.W
zero, biased, alpha = {}, {}, {}
seed = None
for kind in ("LDA", "HF", "OEP"):
    zero[kind] = chain.solve(kind, start=seed)
    seed = zero["LDA"].H
    biased[kind] = chain.solve(kind, FIELD, zero[kind].H)
    alpha[kind] = chain.alpha(biased[kind])
frozen = chain.solve("frozen", FIELD, zero["HF"].H, zero["HF"].K)
alpha["frozen"] = chain.alpha(frozen)
assert alpha["frozen"] < alpha["HF"] < alpha["LDA"], "polarizability order"
assert (abs(alpha["OEP"] - alpha["HF"])
        < 0.5 * (alpha["LDA"] - alpha["HF"])), "OEP follows HF"

# OEP energy is stationary under a local change of its potential.
oep = zero["OEP"]
bump = np.diag(np.exp(-(x - 3)**2))
stationary = (chain.energy(chain.density_matrix(oep.H + 1e-3 * bump))
              - chain.energy(chain.density_matrix(oep.H - 1e-3 * bump))) / 2e-3
assert abs(stationary) < 1e-5, "OEP stationarity"
energy_rise = chain.energy(oep.P) - chain.energy(zero["HF"].P)
assert energy_rise > 0, "HF energy bound"

fine = Chain(6, 21)
fine_zero = fine.solve("OEP", start=fine.solve("LDA").H)
alpha_fine = fine.alpha(fine.solve("OEP", FIELD, fine_zero.H))
assert close(alpha_fine, alpha["OEP"], 5e-3), "grid convergence"

# Field derivatives from the solution in the field and its mirror image.
drho = odd_part(biased["OEP"].rho)
dvx = odd_part(biased["OEP"].vx)
dvs = x + W @ drho + dvx
chi, to_operator, occ, vir, diff = chain.orbital_response(oep.eps, oep.C)
U = (occ.T @ (dvs[:, None] * vir)) / diff
dP = 2 * (occ @ U @ vir.T + vir @ U.T @ occ.T)
assert np.linalg.norm(np.diag(dP) - drho) < 0.01 * np.linalg.norm(drho)
dK = -0.5 * dP * W
M = oep.K - np.diag(oep.vx)
v_change = chain.local_equivalent(chi, to_operator(dK), oep.rho)

lam, mu = 3e-3, 5e-4
mixed = sum(s * t * np.diag(chain.density_matrix(
    oep.H + s * lam * M + t * mu * np.diag(dvs)))
    for s in (-1, 1) for t in (-1, 1)) / (4 * lam * mu)
v_gap = chain.local_equivalent(chi, mixed, oep.rho)
mismatch = np.sqrt(np.sum(oep.rho * (dvx - v_change - v_gap)**2)
                   / np.sum(oep.rho * dvx**2))
assert mismatch < 0.01, "OEP response identity"

work_change, work_gap = drho @ v_change, drho @ v_gap
assert close(work_change, -0.5 * np.sum(dP**2 * W), 0.01)
P2 = (chain.density_matrix(oep.H + mu * np.diag(dvs))
      + chain.density_matrix(oep.H - mu * np.diag(dvs)) - 2 * oep.P) / mu**2
assert close(work_gap, np.sum(M * P2), 0.01), "work of the M term"
level_work = 4 * (np.trace(U @ (vir.T @ M @ vir) @ U.T)
                  - np.trace(U.T @ (occ.T @ M @ occ) @ U))
assert work_change < 0 < work_gap and level_work > 0, "work signs"
assert abs(work_gap - level_work) < 0.5 * level_work, "level part dominates"

lda_dvx = odd_part(biased["LDA"].vx)
lda_work = odd_part(biased["LDA"].rho) @ lda_dvx
assert lda_work < 0, "local exchange reinforces"
steps = {"OEP total": chain.cell_means(dvx, oep.rho),
         "from changed K": chain.cell_means(v_change, oep.rho),
         "from M": chain.cell_means(v_gap, oep.rho),
         "local exchange": chain.cell_means(lda_dvx, zero["LDA"].rho)}
middle = {name: values[3] - values[2] for name, values in steps.items()}
assert middle["OEP total"] < 0, "counteracting step"
assert middle["from M"] < 0, "origin of step"
assert abs(middle["local exchange"]) < 0.3 * abs(middle["OEP total"])

# Additive polarizability contributions with OEP orbitals held fixed.
identity = np.eye(len(x))
screened = np.linalg.solve(identity - chi @ W, chi)
stairs = steps["OEP total"][chain.cell]
alpha_hartree = -x @ screened @ x
alpha_steps = -x @ screened @ stairs
alpha_inside = -x @ screened @ (dvx - stairs)
assert close(alpha_hartree + alpha_steps + alpha_inside, alpha["OEP"], 0.01)
assert alpha_steps < 0, "steps lower polarization"


def local_kernel_alpha(state):
    response = chain.orbital_response(state.eps, state.C)[0]
    kernel = W - np.diag(k0(np.pi * state.rho / chain.h) / chain.h)
    return -x @ np.linalg.solve(identity - response @ kernel, response @ x)


assert close(local_kernel_alpha(zero["LDA"]), alpha["LDA"], 0.01)
alpha_swap = local_kernel_alpha(oep)
assert alpha_swap > alpha["OEP"], "kernel effect"

# Real hydrogen chains in three dimensions.
F3 = 1e-3


def hydrogen_chain(units, method, field):
    centres = PERIOD * (np.arange(units) - (units - 1) / 2)
    positions = np.sort(np.concatenate((centres - BOND/2, centres + BOND/2)))
    mol = gto.M(atom=[("H", (0, 0, z)) for z in positions], unit="Bohr",
                basis="6-31g", verbose=0)
    z_matrix = mol.intor("int1e_r")[2]
    core = scf.hf.get_hcore(mol) + field * z_matrix
    if method == "HF":
        mf = scf.RHF(mol)
    else:
        mf = dft.RKS(mol)
        mf.xc = "lda,"
        mf.grids.level = 2
    mf.get_hcore = lambda *args: core
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged, "molecular SCF"
    return mf, -np.sum(mf.make_rdm1() * z_matrix) / F3


real = {}
for units in (2, 6):
    for method in ("HF", "LDA"):
        mf, value = hydrogen_chain(units, method, F3)
        real[units, method] = value
        if units == 6 and method == "HF":
            mf_field = mf
mf_zero = hydrogen_chain(6, "HF", 0.0)[0]
assert close(2 * (mf_zero.e_tot - mf_field.e_tot) / F3**2,
             real[6, "HF"], 0.01), "energy and dipole polarizability"
cc_energies = []
for mf in (mf_zero, mf_field):
    solver = cc.CCSD(mf)
    solver.conv_tol, solver.conv_tol_normt = 1e-10, 1e-7
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged, "CCSD convergence"
    cc_energies.append(solver.e_tot)
alpha_cc = 2 * (cc_energies[0] - cc_energies[1]) / F3**2
ratio = {m: real[m, "LDA"] / real[m, "HF"] for m in (2, 6)}
assert ratio[6] > ratio[2] > 1, "overpolarization grows"
assert abs(real[6, "HF"] - alpha_cc) < abs(real[6, "LDA"] - alpha_cc)

print("MODEL: six two-electron units, softening 1 bohr")
print(f"bond, gap, period: {BOND:.1f}, {PERIOD-BOND:.1f}, {PERIOD:.1f} bohr")
print(f"grid spacing: {chain.h:.4f} bohr; field: {FIELD:.1e} a.u.")
for kind in ("HF", "LDA", "OEP"):
    gap = zero[kind].eps[6] - zero[kind].eps[5]
    print(f"{kind} orbital gap: {gap:.4f} hartree")
print(f"OEP energy above HF: {1000*energy_rise:.3f} millihartree")
for kind in ("HF", "frozen", "LDA", "OEP"):
    label = "HF with frozen K" if kind == "frozen" else kind
    print(f"model alpha, {label}: {alpha[kind]:.2f} a.u.")
print(f"model alpha, OEP, finer grid: {alpha_fine:.2f} a.u.")
print(f"OEP orbitals + local kernel: {alpha_swap:.2f} a.u.")
print("Contributions to OEP alpha at fixed OEP orbitals:")
print(f"  field with Hartree screening: {alpha_hartree:.2f} a.u.")
print(f"  exchange staircase: {alpha_steps:.2f} a.u.")
print(f"  exchange inside cells: {alpha_inside:.2f} a.u.")
print("Cell means of dv_x/F, left to right, in bohr:")
for name, values in steps.items():
    print(f"  {name}: " + " ".join(f"{v:.3f}" for v in values))
print("Step between the two middle cells, dv_x/F:")
for name, value in middle.items():
    print(f"  {name}: {value:.3f} bohr")
print("Work integral of dn*dv_x, divided by F^2:")
print(f"  OEP total: {drho @ dvx:.2f} a.u.")
print(f"  from changed K: {work_change:.2f} a.u.")
print(f"  from M: {work_gap:.2f} a.u.")
print(f"  its occupied/empty block part: {level_work:.2f} a.u.")
print(f"  local exchange: {lda_work:.2f} a.u.")
print(f"response identity, relative mismatch: {mismatch:.1e}")
print("REAL CHAINS: 6-31G, same bonds and gaps")
print(f"field: {F3:.1e} a.u.")
for units in (2, 6):
    for method in ("HF", "LDA"):
        print(f"H{2*units} alpha, {method}: {real[units, method]:.2f} a.u.")
    print(f"H{2*units} ratio LDA/HF: {ratio[units]:.3f}")
print(f"H12 alpha, CCSD: {alpha_cc:.2f} a.u.")
print("no test failed")
```

Output:

```
MODEL: six two-electron units, softening 1 bohr
bond, gap, period: 2.0, 3.0, 5.0 bohr
grid spacing: 0.3333 bohr; field: 5.0e-04 a.u.
HF orbital gap: 0.4696 hartree
LDA orbital gap: 0.1305 hartree
OEP orbital gap: 0.1763 hartree
OEP energy above HF: 7.968 millihartree
model alpha, HF: 184.54 a.u.
model alpha, HF with frozen K: 70.73 a.u.
model alpha, LDA: 310.15 a.u.
model alpha, OEP: 184.42 a.u.
model alpha, OEP, finer grid: 184.41 a.u.
OEP orbitals + local kernel: 194.59 a.u.
Contributions to OEP alpha at fixed OEP orbitals:
  field with Hartree screening: 167.31 a.u.
  exchange staircase: -50.58 a.u.
  exchange inside cells: 67.67 a.u.
Cell means of dv_x/F, left to right, in bohr:
  OEP total: 5.301 3.430 1.181 -1.181 -3.430 -5.301
  from changed K: -8.825 -5.246 -1.758 1.758 5.246 8.825
  from M: 14.130 8.679 2.940 -2.940 -8.679 -14.130
  local exchange: -0.419 -0.152 -0.046 0.046 0.152 0.419
Step between the two middle cells, dv_x/F:
  OEP total: -2.362 bohr
  from changed K: 3.515 bohr
  from M: -5.879 bohr
  local exchange: 0.092 bohr
Work integral of dn*dv_x, divided by F^2:
  OEP total: -92.81 a.u.
  from changed K: -289.53 a.u.
  from M: 196.73 a.u.
  its occupied/empty block part: 182.43 a.u.
  local exchange: -55.00 a.u.
response identity, relative mismatch: 7.0e-04
REAL CHAINS: 6-31G, same bonds and gaps
field: 1.0e-03 a.u.
H4 alpha, HF: 30.80 a.u.
H4 alpha, LDA: 34.26 a.u.
H4 ratio LDA/HF: 1.112
H12 alpha, HF: 135.56 a.u.
H12 alpha, LDA: 206.29 a.u.
H12 ratio LDA/HF: 1.522
H12 alpha, CCSD: 101.94 a.u.
no test failed
```
